# Stress-Relaxation Distance in a Copper Line after 1000 Hours: a numerical check

```python
"""
Result under test: tension in a confined narrow metal line relaxes from a void
over the length L = sqrt(kappa*t), with kappa = D*B*Omega/(k*T).
D: effective atomic diffusivity, B: confinement modulus, Omega: atomic volume,
T: temperature, t: time, sigma0: initial tension (tension is positive).
The profile is sigma0*erf(x/(2L)); L is a scale, not a sharp front.
The simulation counts atoms driven by stress gradients. It uses the same flux
and confinement laws as the formula, so it tests the solution, not the model.
SI units inside the program; engineering units in the printed output.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_B, e as q_e, hour
from scipy.integrate import solve_ivp, solve_bvp
from scipy.linalg import expm
from scipy.special import erf, erfc, erfinv


def relaxation_length(D, B, omega, T, t):
    return np.sqrt(D * B * omega / (k_B * T) * t)


def simulate(D, B, omega, T, sigma0, faces, times, power=0,
             void_stress=0.0, stress_enhanced=False):
    """Atom balance in cells; power=0 is a line, power=1 a plate (radial).
    The state is the fraction of atoms added to each cell.
    Returns cell centres, stress at each time, and added metal volume
    per unit area of the void surface."""
    centres = 0.5 * (faces[1:] + faces[:-1])
    area = faces**power
    volume = np.diff(faces**(power + 1)) / (power + 1)
    gaps = np.diff(np.concatenate([faces[:1], centres]))

    def gain_rate(_, gain):
        stress = np.concatenate([[void_stress], sigma0 - B * gain])
        force = omega * np.diff(stress) / gaps
        drift = D * force / (k_B * T)
        if stress_enhanced:
            mean_stress = 0.5 * (stress[1:] + stress[:-1])
            drift = drift * np.exp(omega * mean_stress / (k_B * T))
        flow = np.append(drift, 0.0) * area      # far end is blocked
        return -np.diff(flow) / volume

    run = solve_ivp(gain_rate, (0.0, times[-1]), np.zeros(len(centres)),
                    method="LSODA", t_eval=times, lband=1, uband=1,
                    rtol=1e-7, atol=1e-10)
    assert run.success
    added = volume @ run.y / area[0]
    return centres, sigma0 - B * run.y, added


def half_point(centres, stress, sigma0):
    return np.interp(0.5 * sigma0, stress, centres)


# ---- inputs ----
D, B, T, t = 1e-18, 20e9, 473.0, 1000 * hour
lattice = 0.3615e-9            # rough copper lattice parameter
omega = lattice**3 / 4         # four atoms per fcc cube
sigma0 = 200e6                 # rough initial tension
line_length = 50e-6
void_radius = 50e-9
surface_energy = 1.7           # rough, J/m^2
Q = 0.9                        # rough interface activation energy, eV
vacancy_energy = 1.28          # rough formation energy, eV
T_use = 378.0

kT = k_B * T
kappa = D * B * omega / kT
L = relaxation_length(D, B, omega, T, t)

# ---- mobility from biased hopping on a lattice (unit spacing) ----
sites = np.arange(-100, 101)


def hop_moments(bias, duration=50.0):
    right, left = np.exp(bias / 2), np.exp(-bias / 2)
    n = len(sites)
    generator = np.diag(np.full(n - 1, right), -1)
    generator += np.diag(np.full(n - 1, left), 1)
    generator -= np.diag(generator.sum(axis=0))
    p = expm(generator * duration)[:, n // 2]
    mean = p @ sites
    return mean / duration, (p @ sites**2 - mean**2) / (2 * duration)


bias = 0.01                    # force times spacing over kT
hop_drift = hop_moments(bias)[0]
hop_D = hop_moments(0.0)[1]
assert abs(hop_drift / (hop_D * bias) - 1) < 1e-3

# ---- profile, two parameter sets ----
cases = [(D, B, omega, T, t), (5e-18, 8e9, 1.66e-29, 573.0, 1e6)]
profile_errors = []
for case in cases:
    scale = relaxation_length(*case)
    x, s, _ = simulate(*case[:4], sigma0, np.linspace(0, 10 * scale, 401),
                       [case[4]])
    error = np.max(np.abs(s[:, 0] / sigma0 - erf(x / (2 * scale))))
    profile_errors.append(error)
    assert error < 2e-3

# ---- half-stress point, time scaling, void length ----
faces = np.linspace(0, 10 * L, 401)
x, s, added = simulate(D, B, omega, T, sigma0, faces, [t / 4, t])
half_quarter = half_point(x, s[:, 0], sigma0)
half_full = half_point(x, s[:, 1], sigma0)
half_formula = 2 * erfinv(0.5) * L
void_length = 2 * sigma0 / B * L / np.sqrt(np.pi)
assert abs(half_full / half_formula - 1) < 3e-3
assert abs(half_full / half_quarter - 2) < 1e-2
assert abs(added[1] / void_length - 1) < 5e-3

# length is independent of the initial tension
x, s, _ = simulate(D, B, omega, T, sigma0 / 2, faces, [t])
assert abs(half_point(x, s[:, 0], sigma0 / 2) / half_full - 1) < 1e-3

# ---- capillary tension at a void of fixed radius ----
capillary = 2 * surface_energy / void_radius
x, s, added_cap = simulate(D, B, omega, T, sigma0, faces, [t],
                           void_stress=capillary)
void_length_cap = void_length * (1 - capillary / sigma0)
assert abs(added_cap[0] / void_length_cap - 1) < 5e-3
half_drop = np.interp(0.5 * (sigma0 + capillary), s[:, 0], x)
assert abs(half_drop / half_full - 1) < 3e-3

# ---- stress-enhanced diffusivity ----
exponent = omega * sigma0 / kT
x, s, _ = simulate(D, B, omega, T, sigma0, faces, [t], stress_enhanced=True)
half_enhanced = half_point(x, s[:, 0], sigma0)


def similarity(eta, y):
    slope = y[1] * np.exp(-exponent * y[0])
    return np.vstack([slope, -0.5 * eta * slope])


eta = np.linspace(0, 10, 201)
guess = np.vstack([erf(eta / 2), np.exp(-eta**2 / 4) / np.sqrt(np.pi)])
bvp = solve_bvp(similarity, lambda a, b: np.array([a[0], b[0] - 1]),
                eta, guess, tol=1e-6, max_nodes=20000)
assert bvp.success
fine = np.linspace(0, 4, 4001)
half_bvp = np.interp(0.5, bvp.sol(fine)[0], fine) * L
assert abs(half_enhanced / half_bvp - 1) < 5e-3

# ---- blocked far end ----
x, s, _ = simulate(D, B, omega, T, sigma0,
                   np.linspace(0, line_length, 201), [t])
far_drop = 1 - s[-1, 0] / sigma0
far_formula = 2 * erfc(line_length / (2 * L))
assert abs(far_drop / far_formula - 1) < 0.03

# ---- wide plate with a small cylindrical void of fixed radius ----
# Holding the radius fixed is not realistic here: the removed metal would
# enlarge the void to a radius of about 0.95 um. The half-stress radius is then
# about 4.1 um, and about 82 percent of the tension remains at r = L.
r, s, _ = simulate(D, B, omega, T, sigma0,
                   np.geomspace(void_radius, 10 * L, 401), [t], power=1)
plate_half = half_point(r, s[:, 0], sigma0)
plate_at_L = np.interp(L, r, s[:, 0]) / sigma0


def plate_exact(radius):
    rho, rho0 = mp.mpf(radius / L), mp.mpf(void_radius / L)

    def image(p):
        root = mp.sqrt(p)
        return (1 - mp.besselk(0, rho * root)
                / mp.besselk(0, rho0 * root)) / p
    return float(mp.invertlaplace(image, 1, method="talbot"))


assert abs(plate_at_L - plate_exact(L)) < 4e-3
assert abs(plate_exact(plate_half) - 0.5) < 4e-3

# ---- temperature, diffusivity and vacancy storage ----


def length_at(temperature):
    D_T = D * np.exp(-Q * q_e / k_B * (1 / temperature - 1 / T))
    return relaxation_length(D_T, B, omega, temperature, t)


gain_factor = B * omega / kT
vacancy_storage = np.exp(-vacancy_energy * q_e / kT) * gain_factor
um = 1e6

print("INPUTS")
print(f"effective atomic diffusivity D = {D:.1e} m^2/s")
print(f"confinement modulus B = {B/1e9:.0f} GPa")
print(f"temperature T = {T:.0f} K")
print(f"time t = {t/hour:.0f} h = {t:.2e} s")
print(f"copper lattice parameter (rough) = {lattice*1e9:.4f} nm")
print(f"initial tension (rough) = {sigma0/1e6:.0f} MPa")
print(f"line length = {line_length*um:.0f} um")
print("MAIN RESULT")
print(f"atomic volume Omega = {omega:.3e} m^3")
print(f"thermal energy kT = {kT:.3e} J = {kT/q_e:.5f} eV")
print(f"factor B*Omega/kT = {gain_factor:.2f}")
print(f"stress diffusivity kappa = {kappa:.3e} m^2/s")
print(f"kappa*t = {kappa*t:.3e} m^2")
print(f"relaxation length L = sqrt(kappa*t) = {L*um:.2f} um")
print(f"other convention 2*sqrt(kappa*t) = {2*L*um:.2f} um")
print(f"length without the factor B*Omega/kT, sqrt(D*t) = {np.sqrt(D*t)*um:.2f} um")
for m in (0.5, 1, 2, 3):
    print(f"remaining stress fraction at x = {m} L: {erf(m/2):.4f}")
print(f"half-stress point / L = {half_formula/L:.4f}")
print(f"half-stress point, formula = {half_formula*um:.2f} um")
print(f"half-stress point, simulation = {half_full*um:.2f} um")
print(f"half-stress point at t/4, simulation = {half_quarter*um:.2f} um")
print(f"void length, formula = {void_length*1e9:.1f} nm")
print(f"void length, simulation = {added[1]*1e9:.1f} nm")
print(f"largest profile error, copper case = {profile_errors[0]:.1e}")
print(f"largest profile error, second case = {profile_errors[1]:.1e}")
print(f"hopping test: drift/(D*F/kT) = {hop_drift/(hop_D*bias):.5f}")
print("NEGLECTED EFFECTS")
print(f"Omega*sigma0/kT = {exponent:.3f}")
print(f"diffusivity factor at full tension = {np.exp(exponent):.2f}")
print(f"half-stress point, enhanced D = {half_enhanced*um:.2f} um")
print(f"shift from enhanced D = {100*(half_enhanced/half_full-1):.1f} %")
print(f"void radius = {void_radius*1e9:.0f} nm")
print(f"surface energy (rough) = {surface_energy:.1f} J/m^2")
print(f"capillary tension = {capillary/1e6:.0f} MPa")
print(f"void length with capillarity, void radius held fixed = {void_length_cap*1e9:.1f} nm")
print(f"stress drop at blocked far end = {100*far_drop:.2f} %")
print(f"void length / L = {100*void_length/L:.2f} %")
print(f"vacancy formation energy (rough) = {vacancy_energy:.2f} eV")
print(f"vacancy storage / lattice storage, without formation entropy = {vacancy_storage:.0e}")
print(f"wide plate, void growth ignored: half-stress radius = {plate_half*um:.2f} um")
print(f"wide plate, void growth ignored: stress fraction at r = L: {plate_at_L:.3f}")
print(f"activation energy (rough) = {Q:.1f} eV")
print(f"L at {T+10:.0f} K = {length_at(T+10)*um:.1f} um")
print(f"L at {T-10:.0f} K = {length_at(T-10)*um:.1f} um")
print(f"L at use temperature {T_use:.0f} K = {length_at(T_use)*um:.2f} um")
for factor in (0.1, 10):
    changed = relaxation_length(factor * D, B, omega, T, t)
    print(f"L for D = {factor*D:.0e} m^2/s: {changed*um:.1f} um")
print("all tests passed")
```

Printed output:

```
INPUTS
effective atomic diffusivity D = 1.0e-18 m^2/s
confinement modulus B = 20 GPa
temperature T = 473 K
time t = 1000 h = 3.60e+06 s
copper lattice parameter (rough) = 0.3615 nm
initial tension (rough) = 200 MPa
line length = 50 um
MAIN RESULT
atomic volume Omega = 1.181e-29 m^3
thermal energy kT = 6.530e-21 J = 0.04076 eV
factor B*Omega/kT = 36.17
stress diffusivity kappa = 3.617e-17 m^2/s
kappa*t = 1.302e-10 m^2
relaxation length L = sqrt(kappa*t) = 11.41 um
other convention 2*sqrt(kappa*t) = 22.82 um
length without the factor B*Omega/kT, sqrt(D*t) = 1.90 um
remaining stress fraction at x = 0.5 L: 0.2763
remaining stress fraction at x = 1 L: 0.5205
remaining stress fraction at x = 2 L: 0.8427
remaining stress fraction at x = 3 L: 0.9661
half-stress point / L = 0.9539
half-stress point, formula = 10.88 um
half-stress point, simulation = 10.88 um
half-stress point at t/4, simulation = 5.44 um
void length, formula = 128.8 nm
void length, simulation = 128.8 nm
largest profile error, copper case = 2.0e-05
largest profile error, second case = 2.0e-05
hopping test: drift/(D*F/kT) = 1.00000
NEGLECTED EFFECTS
Omega*sigma0/kT = 0.362
diffusivity factor at full tension = 1.44
half-stress point, enhanced D = 11.11 um
shift from enhanced D = 2.1 %
void radius = 50 nm
surface energy (rough) = 1.7 J/m^2
capillary tension = 68 MPa
void length with capillarity, void radius held fixed = 85.0 nm
stress drop at blocked far end = 0.39 %
void length / L = 1.13 %
vacancy formation energy (rough) = 1.28 eV
vacancy storage / lattice storage, without formation entropy = 8e-13
wide plate, void growth ignored: half-stress radius = 0.96 um
wide plate, void growth ignored: stress fraction at r = L: 0.904
activation energy (rough) = 0.9 eV
L at 483 K = 14.2 um
L at 463 K = 9.1 um
L at use temperature 378 K = 0.80 um
L for D = 1e-19 m^2/s: 3.6 um
L for D = 1e-17 m^2/s: 36.1 um
all tests passed
```
